# Spin-orbit coupled t2g levels in a tetragonal field: the xy weight: verification in Python

```python
"""
Spin-orbit coupled t2g levels in a tetragonal field.
H = zeta L.S + Delta P_xy, restricted to the orbitals yz, xz, xy.
Result under test: three Kramers doublets
    E0 = -zeta/2,  E(+/-) = [Delta + zeta/2 +/- S]/2,
    S  = sqrt((Delta - zeta/2)^2 + 2 zeta^2),
and the xy weight of the highest doublet (effective j = 1/2)
    w = [1 + (Delta - zeta/2)/S]/2 = 1/3 + 8 d/27 + 8 d^2/81 + ...,
with d = Delta/zeta.  zeta: spin-orbit energy; Delta: energy of xy above
xz and yz; L in units of hbar.  The reference side is built from the
ladder operators of the l = 2 shell and diagonalized numerically.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

# ---- d shell from ladder operators, m = 2, 1, 0, -1, -2 ----
m_values = np.arange(2, -3, -1)
L_plus = np.zeros((5, 5), complex)
for i in range(1, 5):
    m = m_values[i]
    L_plus[i - 1, i] = np.sqrt(6 - m * (m + 1))
L_minus = L_plus.conj().T
L_m = [(L_plus + L_minus) / 2, (L_plus - L_minus) / 2j,
       np.diag(m_values).astype(complex)]
# columns: yz, xz, xy, x2-y2, 3z2-r2 in the m basis
real_orbitals = np.array([[0, 0, -1j, 1, 0],
                          [1j, -1, 0, 0, 0],
                          [0, 0, 0, 0, np.sqrt(2)],
                          [1j, 1, 0, 0, 0],
                          [0, 0, 1j, 1, 0]]) / np.sqrt(2)
assert np.allclose(real_orbitals.conj().T @ real_orbitals, np.eye(5))
L = [real_orbitals.conj().T @ A @ real_orbitals for A in L_m]
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
LS_full = sum(np.kron(A, s) for A, s in zip(L, spin))
LS_t2g = LS_full[:6, :6]
P_xy = np.diag([0, 0, 0, 0, 1, 1]).astype(complex)


def hamiltonian(zeta, delta):
    return zeta * LS_t2g + delta * P_xy


def numeric_doublets(zeta, delta):
    """Energies and mean xy weights of the three pairs, in rising order."""
    energy, vec = np.linalg.eigh(hamiltonian(zeta, delta))
    weight = np.sum(np.abs(vec[4:6]) ** 2, axis=0)
    return energy.reshape(3, 2).mean(1), weight.reshape(3, 2).mean(1)


def formula_levels(zeta, delta):
    root = np.sqrt((delta - zeta / 2) ** 2 + 2 * zeta ** 2)
    mean = (delta + zeta / 2) / 2
    return -zeta / 2, mean - root / 2, mean + root / 2


def formula_weight(d):
    return 0.5 * (1 + (d - 0.5) / np.sqrt(d * d - d + 2.25))


def ratio_for_weight(w):
    return 0.5 + (2 * w - 1) / np.sqrt(2 * w * (1 - w))


# ---- orbital action of L and the effective l = 1 algebra ----
Lt = [A[:3, :3] for A in L]
assert np.isclose(Lt[2][0, 1], 1j) and np.isclose(Lt[2][1, 0], -1j)
assert np.isclose(Lt[0][1, 2], 1j) and np.isclose(Lt[1][0, 2], -1j)
l_eff = [-A for A in Lt]
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    commutator = l_eff[a] @ l_eff[b] - l_eff[b] @ l_eff[a]
    assert np.allclose(commutator, 1j * l_eff[c])
assert np.allclose(sum(A @ A for A in l_eff), 2 * np.eye(3))
J = [np.kron(A, np.eye(2)) + np.kron(np.eye(3), s)
     for A, s in zip(l_eff, spin)]
J2 = sum(A @ A for A in J)
E_cubic, V_cubic = np.linalg.eigh(hamiltonian(1.0, 0.0))
J2_in_levels = V_cubic.conj().T @ J2 @ V_cubic
assert np.allclose(J2_in_levels, np.diag([3.75] * 4 + [0.75] * 2))
assert np.allclose(E_cubic, [-0.5] * 4 + [1.0] * 2)

# ---- closed set xy-up, a, b and its 3 x 3 matrix ----
# index = 2*orbital + spin, spin 0 = up, 1 = down
r2 = np.sqrt(2)
closed_set = np.zeros((6, 3), complex)
closed_set[4, 0] = 1
closed_set[[1, 3], 1] = [1 / r2, 1j / r2]
closed_set[[1, 3], 2] = [1 / r2, -1j / r2]
for z, D in ((0.4, 0.1), (0.7, -0.9)):
    H = hamiltonian(z, D)
    block = closed_set.conj().T @ H @ closed_set
    assert np.allclose(H @ closed_set, closed_set @ block)
    assert np.allclose(block, [[D, z / r2, 0], [z / r2, z / 2, 0],
                               [0, 0, -z / 2]])

# ---- levels, order, weights, slope of energy, inverse relation ----
for d in (-3.0, -1.0, -0.25, 0.25, 0.5, 1.0, 3.0):
    z = 0.4
    E, W = numeric_doublets(z, d * z)
    E0, Em, Ep = formula_levels(z, d * z)
    assert np.allclose(E, sorted([E0, Em, Ep]), atol=1e-12)
    assert np.isclose(E[2], Ep) and (Em > E0) == (d > 0)
    i0 = 0 if d > 0 else 1
    assert abs(W[i0]) < 1e-12 and np.isclose(W[1 - i0], 1 - W[2])
    assert np.isclose(W[2], formula_weight(d), atol=1e-12)
    h = 1e-4
    slope_E = (numeric_doublets(z, d * z + h)[0][2]
               - numeric_doublets(z, d * z - h)[0][2]) / (2 * h)
    assert abs(slope_E - W[2]) < 1e-6
    assert np.isclose(ratio_for_weight(W[2]), d, atol=1e-9)

# ---- explicit upper state and its time-reversed partner ----
time_reversal_spin = np.kron(np.eye(3), np.array([[0, -1], [1, 0]]))
for d in (-0.25, 0.25, 2.0):
    w = formula_weight(d)
    c = np.sqrt((1 - w) / 2)
    upper = np.zeros(6, complex)
    upper[[4, 1, 3]] = [np.sqrt(w), c, 1j * c]
    partner = np.zeros(6, complex)
    partner[[5, 0, 2]] = [np.sqrt(w), -c, 1j * c]
    E_top = numeric_doublets(1.0, d)[0][2]
    for state in (upper, partner):
        assert np.allclose(hamiltonian(1.0, d) @ state, E_top * state)
    assert np.allclose(time_reversal_spin @ upper.conj(), partner)

# ---- expansion about the cubic point, large-field limits ----
h = 1e-3
w_minus, w_zero, w_plus = [numeric_doublets(1.0, x)[1][2]
                           for x in (-h, 0.0, h)]
slope = (w_plus - w_minus) / (2 * h)
curvature = (w_plus - 2 * w_zero + w_minus) / (2 * h * h)
assert abs(w_zero - 1 / 3) < 1e-12
assert abs(slope - 8 / 27) < 1e-6 and abs(curvature - 8 / 81) < 1e-5
top = V_cubic[:, 5]
element_sq = np.sum(np.abs(V_cubic[:, :4].conj().T @ P_xy @ top) ** 2)
assert np.isclose(element_sq, 2 / 9)
assert abs(2 * element_sq / (E_cubic[5] - E_cubic[0]) - slope) < 1e-6
big = 500.0
assert abs((1 - numeric_doublets(1.0, big)[1][2]) * 2 * big**2 - 1) < 0.01
assert abs(numeric_doublets(1.0, -big)[1][2] * 2 * big**2 - 1) < 0.01

# ---- worked example: rough values in the regime of a layered iridate ----
zeta, field = 0.40, 0.10
cubic_splitting, hopping, temperature = 3.0, 0.25, 300.0
kT = k_boltzmann * temperature / e_charge
print(f"spin-orbit energy zeta = {zeta:.2f} eV")
print(f"size of tetragonal field |Delta| = {field:.2f} eV")
print(f"cubic point: xy weight = {w_zero:.6f}")
print(f"slope dw/d(Delta/zeta) = {slope:.5f}; 8/27 = {8/27:.5f}")
print(f"second-order coefficient = {curvature:.5f}; 8/81 = {8/81:.5f}")
print(f"squared matrix element of P_xy = {element_sq:.5f}")
for D in (field, -field):
    d = D / zeta
    E0, Em, Ep = formula_levels(zeta, D)
    w = numeric_doublets(zeta, D)[1][2]
    first = 1 / 3 + 8 * d / 27
    second = first + 8 * d * d / 81
    gaps = np.array([Ep - E0, Ep - Em])
    boltz = np.exp(-gaps / kT)
    thermal = boltz.sum() / (1 + boltz.sum())
    print(f"Delta = {D:+.2f} eV, Delta/zeta = {d:+.3f}")
    print(f"  S = {Ep - Em:.4f} eV")
    print(f"  E0, E-, E+ = {E0:.4f}, {Em:.4f}, {Ep:.4f} eV")
    print(f"  xy weight w = {w:.4f}, departure = {w - 1/3:+.4f}")
    print(f"  weight of xz and of yz, each = {(1 - w)/2:.4f}")
    print(f"  series: first order {first:.4f}, second {second:.4f}")
    print(f"  gaps E+ - E0, E+ - E- = {gaps[0]:.4f}, {gaps[1]:.4f} eV")
    print(f"  hole share in other doublets at 300 K = {thermal:.1e}")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
low, high = [ratio_for_weight(1 / 3 + s) for s in (-0.05, 0.05)]
print(f"w within 0.05 of 1/3: Delta/zeta from {low:.4f} to {high:.4f}")
print(f"  same window: Delta from {low*zeta:.4f} to {high*zeta:.4f} eV")
for d in (-2.0, -1.0, -0.5, 0.5, 1.0, 2.0):
    print(f"Delta/zeta = {d:+.1f}: w = {numeric_doublets(1.0, d)[1][2]:.4f}")


# ---- neglected effect 1: mixing with the e_g orbitals ----
def full_shell(D, eg_split):
    """Third doublet of the ten-state shell: xy weight, e_g weight."""
    site = [0, 0, D, cubic_splitting + eg_split / 2,
            cubic_splitting - eg_split / 2]
    H10 = zeta * LS_full + np.kron(np.diag(site), np.eye(2))
    energy, vec = np.linalg.eigh(H10)
    prob = np.abs(vec[:, 4:6]) ** 2
    return energy, prob[4:6].sum() / 2, prob[6:].sum() / 2


E_full, _, eg_cubic = full_shell(0.0, 0.0)
assert eg_cubic < 1e-12 and np.allclose(E_full[4:6], zeta)
E_quartet = ((cubic_splitting - zeta / 2) / 2
             - np.sqrt(((cubic_splitting + zeta / 2) / 2) ** 2
                       + 1.5 * zeta ** 2))
assert np.allclose(E_full[:4], E_quartet) and E_quartet < -zeta / 2
print(f"cubic splitting t2g to e_g = {cubic_splitting:.1f} eV")
print(f"j=3/2 level with e_g mixing = {E_quartet:.4f} eV, "
      f"shift = {E_quartet + zeta/2:.4f} eV")
for D in (field, -field):
    for split in (-0.5, 0.0, 0.5):
        _, w_full, eg = full_shell(D, split)
        print(f"Delta {D:+.2f}, e_g split {split:+.1f} eV: "
              f"w = {w_full:.4f}, e_g weight = {eg:.5f}")


# ---- neglected effect 2: hopping on a square lattice ----
def band_weights(D, kx, ky):
    """Energies and xy weights of all six bands at the given k points."""
    e_yz = -2 * hopping * np.cos(ky)
    e_xz = -2 * hopping * np.cos(kx)
    diagonal = np.repeat(np.stack([e_yz, e_xz, e_yz + e_xz], -1), 2, -1)
    H = hamiltonian(zeta, D) + diagonal[..., None] * np.eye(6)
    energy, vec = np.linalg.eigh(H)
    return energy, np.sum(np.abs(vec[:, 4:6, :]) ** 2, axis=1)


def lattice_summary(D, n):
    k = 2 * np.pi * (np.arange(n) + 0.5) / n
    kx, ky = [g.ravel() for g in np.meshgrid(k, k)]
    energy, weight = band_weights(D, kx, ky)
    upper = weight[:, 4:6].mean(1)
    holes = np.argsort(energy.ravel())[-n * n:]   # one hole per site
    return np.array([upper.min(), upper.max(), upper.mean(),
                     weight.ravel()[holes].mean()])


print(f"hopping t = {hopping:.2f} eV")
for D in (field, -field):
    corner = np.array([0.0, np.pi])
    w_corner = band_weights(D, corner, corner)[1][:, 4:6].mean(1)
    shifted = np.array([D - 2 * hopping, D + 2 * hopping]) / zeta
    assert np.allclose(w_corner, formula_weight(shifted))
    coarse, fine = lattice_summary(D, 80), lattice_summary(D, 120)
    assert np.max(np.abs(coarse - fine)) < 0.005
    print(f"Delta {D:+.2f} eV: w at Gamma, M = "
          f"{w_corner[0]:.3f}, {w_corner[1]:.3f}")
    print(f"  upper band: min {fine[0]:.2f}, max {fine[1]:.2f}, "
          f"mean {fine[2]:.2f}; one-hole share {fine[3]:.2f}")

print("all assertions hold")
```

Printed output:

```
spin-orbit energy zeta = 0.40 eV
size of tetragonal field |Delta| = 0.10 eV
cubic point: xy weight = 0.333333
slope dw/d(Delta/zeta) = 0.29630; 8/27 = 0.29630
second-order coefficient = 0.09877; 8/81 = 0.09877
squared matrix element of P_xy = 0.22222
Delta = +0.10 eV, Delta/zeta = +0.250
  S = 0.5745 eV
  E0, E-, E+ = -0.2000, -0.1372, 0.4372 eV
  xy weight w = 0.4130, departure = +0.0796
  weight of xz and of yz, each = 0.2935
  series: first order 0.4074, second 0.4136
  gaps E+ - E0, E+ - E- = 0.6372, 0.5745 eV
  hole share in other doublets at 300 K = 2.4e-10
Delta = -0.10 eV, Delta/zeta = -0.250
  S = 0.6403 eV
  E0, E-, E+ = -0.2000, -0.2702, 0.3702 eV
  xy weight w = 0.2657, departure = -0.0676
  weight of xz and of yz, each = 0.3671
  series: first order 0.2593, second 0.2654
  gaps E+ - E0, E+ - E- = 0.5702, 0.6403 eV
  hole share in other doublets at 300 K = 2.8e-10
kT at 300 K = 0.0259 eV
w within 0.05 of 1/3: Delta/zeta from -0.1800 to 0.1606
  same window: Delta from -0.0720 to 0.0643 eV
Delta/zeta = -2.0: w = 0.0648
Delta/zeta = -1.0: w = 0.1362
Delta/zeta = -0.5: w = 0.2113
Delta/zeta = +0.5: w = 0.5000
Delta/zeta = +1.0: w = 0.6667
Delta/zeta = +2.0: w = 0.8638
cubic splitting t2g to e_g = 3.0 eV
j=3/2 level with e_g mixing = -0.2733 eV, shift = -0.0733 eV
Delta +0.10, e_g split -0.5 eV: w = 0.4005, e_g weight = 0.00022
Delta +0.10, e_g split +0.0 eV: w = 0.4016, e_g weight = 0.00018
Delta +0.10, e_g split +0.5 eV: w = 0.4025, e_g weight = 0.00016
Delta -0.10, e_g split -0.5 eV: w = 0.2746, e_g weight = 0.00017
Delta -0.10, e_g split +0.0 eV: w = 0.2739, e_g weight = 0.00014
Delta -0.10, e_g split +0.5 eV: w = 0.2732, e_g weight = 0.00012
hopping t = 0.25 eV
Delta +0.10 eV: w at Gamma, M = 0.136, 0.789
  upper band: min 0.14, max 0.79, mean 0.35; one-hole share 0.48
Delta -0.10 eV: w at Gamma, M = 0.092, 0.667
  upper band: min 0.09, max 0.67, mean 0.24; one-hole share 0.34
all assertions hold
```
